**Plane-wave averages on Monkhorst–Pack grids**

For the grid u_r = (2r−q−1)/(2q), k = Σ u_i b_i, and lattice vectors R = Σ n_i a_i with a_i·b_j = 2πδ_ij, the average S(R) of exp(ik·R) is zero unless every n_i = q_i m_i, where it equals Π(−1)^((q_i+1)m_i), and Γ lies on the grid only if all q_i are odd. The program asserts this rule against explicit Cartesian sums on fcc and triclinic lattices, the closed form sin(πx)/(q sin(πx/q)) at non-integer x, and the Γ content and half-step shift in exact fractions. For a dimerised chain with hoppings t1 = 1.0 eV and t2 = 0.5 eV it asserts that the Fourier coefficients c_n from Gauss–Legendre quadrature match a binomial series and an elliptic integral, that grid errors equal the signed sum of the c_mq, and that ring diagonalisation reproduces the grid levels with boundary sign (−1)^(q+1) and not with the opposite sign. The output shows an exact band mean of −1.063544 eV, with Monkhorst–Pack errors that are all negative and fall from −0.436456 eV at q = 1 to −0.000571 eV at q = 6. For an fcc nearest-neighbour s band with t = 1.0 eV it asserts the moments by Cartesian quadrature and by counting neighbour pairs, and with the primitive vectors (a/2)(0,1,1), (a/2)(1,0,1) and (a/2)(1,1,0) the 2×2×2 Monkhorst–Pack grid gives the exact ⟨E²⟩ = 12 eV² while the Γ-centred grid gives 24 eV². The Monkhorst–Pack value depends on this choice: the equally primitive set a_1, a_2, a_2 − a_3 gives 8 eV². It also asserts, for q = 1 to 6, that a fourfold rotation about z preserves all simple cubic grids built on the cube edges, but only the odd fcc grids built on the three primitive vectors above. Even fcc grids built on another primitive set can keep this axis.

## Numerical check

```python
# Monkhorst-Pack (MP) grid: u_r = (2r-q-1)/(2q), r=1..q, k = sum_i u_i b_i, a_i.b_j = 2 pi delta_ij.
# Claim: for R = sum_i n_i a_i the grid average S(R) of exp(i k.R) is 0 unless every n_i = q_i m_i,
# where S = prod_i (-1)^((q_i+1) m_i); Gamma is on the grid iff all q_i are odd.
# Consequence: grid average of f = sum_R f_R exp(ik.R) is sum_R f_R S(R) (aliasing).
# Example A: dimerised chain, lower band E(u) = -|t1 + t2 exp(2 pi i u)|, Fourier coefficients c_n.
# Example B: fcc nearest-neighbour s band E(k) = -t sum_d exp(i k.d), cube edge a.
import numpy as np
from itertools import product
from fractions import Fraction
from collections import Counter
from scipy.special import ellipe
pi = np.pi

def u_mp(q): return np.array([(2*r - q - 1)/(2*q) for r in range(1, q + 1)])
def u_gamma(q): return np.arange(q)/q
def kgrid(qs, A, ufun=u_mp):
    B = 2*pi*np.linalg.inv(A).T
    return np.array(list(product(*[ufun(q) for q in qs]))) @ B
def rule(n, qs, mp=True):
    if any(ni % q for ni, q in zip(n, qs)): return 0
    if not mp: return 1
    return -1 if sum((q + 1)*(ni//q) for ni, q in zip(n, qs)) % 2 else 1
def clean(v): return round(float(v), 10) + 0.0

a, t = 4.0, 1.0
A_fcc = a/2*np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
A_sc = a*np.eye(3)
A_tri = np.array([[3.0, 0.2, -0.4], [0.7, 4.1, 0.3], [-0.5, 1.1, 5.2]])

# explicit Cartesian sums against the rule
ns = np.array(list(product(range(-8, 9), repeat=3)))
for A in (A_fcc, A_tri):
    for qs in [(1, 1, 1), (2, 2, 2), (3, 3, 3), (4, 4, 4), (2, 3, 4), (5, 2, 1)]:
        for ufun, mp in ((u_mp, True), (u_gamma, False)):
            S = np.exp(1j*(ns @ A) @ kgrid(qs, A, ufun).T).mean(axis=1)
            pred = np.array([rule(n, qs, mp) for n in ns])
            assert np.abs(S - pred).max() < 1e-12
# closed form of the geometric sum at non-integer argument
for q in range(1, 10):
    for x_ in (0.3, 1.7, -2.45, 11.1):
        direct = np.exp(2j*pi*u_mp(q)*x_).mean()
        assert abs(direct - np.sin(pi*x_)/(q*np.sin(pi*x_/q))) < 1e-12
# Gamma content, zone edge and shift, in exact fractions
def fr(q): return [Fraction(2*r - q - 1, 2*q) for r in range(1, q + 1)]
for qs in product(range(1, 6), repeat=3):
    has = any(all(c.denominator == 1 for c in p) for p in product(*[fr(q) for q in qs]))
    assert has == all(q % 2 for q in qs)
for q in range(1, 13):
    assert all(c % 1 != Fraction(1, 2) for c in fr(q))
    shift = Fraction(0) if q % 2 else Fraction(1, 2*q)
    assert {c % 1 for c in fr(q)} == {(Fraction(r, q) + shift) % 1 for r in range(q)}
for q in (2, 3, 4):
    print(f"q={q}: u =", " ".join(str(c) for c in fr(q)))
    print(f"q={q}: s(n), n=0..8 =",
          " ".join(f"{clean(np.exp(2j*pi*u_mp(q)*n).mean().real):+.0f}" for n in range(9)))

# ---------- Example A ----------
t1, t2 = 1.0, 0.5
x = t2/t1
def band(u): return -np.abs(t1 + t2*np.exp(2j*pi*u))
gx, gw = np.polynomial.legendre.leggauss(400)
c = np.array([np.sum(gw/2*band(gx/2)*np.cos(pi*n*gx)) for n in range(61)])
binom_half = [1.0]
for j in range(200): binom_half.append(binom_half[-1]*(0.5 - j)/(j + 1))
c_series = np.array([-t1*sum(binom_half[j + n]*binom_half[j]*x**(n + 2*j) for j in range(60))
                     for n in range(61)])
assert np.abs(c - c_series).max() < 1e-12
mu = 4*t1*t2/(t1 + t2)**2
exact = -(2/pi)*(t1 + t2)*ellipe(mu)
assert abs(exact - c[0]) < 1e-12
assert all(np.sign(c[n]) == (-1)**n for n in range(1, 26))
assert 0.9 < c[21]/c[20]/(-x) < 1.0
print(f"chain: t1 = {t1} eV, t2 = {t2} eV, x = {x}")
print(f"chain: mu = {mu:.6f}, elliptic E(mu) = {ellipe(mu):.6f}")
print(f"chain: exact mean = {exact:.6f} eV")
for n in range(1, 7): print(f"chain: c_{n} = {c[n]:+.6f} eV")
print(f"chain: c_21/c_20 = {c[21]/c[20]:.4f}")

def ring_lower(q, sign):
    H = np.zeros((2*q, 2*q))
    for j in range(q):
        for p, s, h in ((2*j, 2*j + 1, -t1),
                        (2*j + 1, (2*j + 2) % (2*q), -t2*(sign if j == q - 1 else 1))):
            H[p, s] += h; H[s, p] += h
    return np.linalg.eigvalsh(H)[:q]

for q in range(1, 9):
    avg, avg_g = band(u_mp(q)).mean(), band(u_gamma(q)).mean()
    alias = 2*sum((-1)**(m*(q + 1))*c[m*q] for m in range(1, 60//q + 1))
    alias_g = 2*sum(c[m*q] for m in range(1, 60//q + 1))
    assert abs(avg - exact - alias) < 1e-11 and abs(avg_g - exact - alias_g) < 1e-11
    assert avg < exact
    levels = np.sort(band(u_mp(q)))
    assert np.abs(ring_lower(q, (-1)**(q + 1)) - levels).max() < 1e-12
    assert np.abs(ring_lower(q, (-1)**q) - levels).max() > 1e-2
    if q % 2 == 0:
        assert avg_g > exact
        assert abs((avg + avg_g)/2 - band(u_gamma(2*q)).mean()) < 1e-13
    if q <= 6:
        lead = 2*(-1)**(q + 1)*c[q]
        print(f"MP q={q}: mean {avg:.6f}, error {avg-exact:+.6f}, lead {lead:+.6f} eV")
for q in (2, 4, 6):
    g = band(u_gamma(q)).mean()
    print(f"Gamma q={q}: mean {g:.6f}, error {g-exact:+.6f} eV")
print(f"q=2 terms -2c2, +2c4, -2c6: {-2*c[2]:+.6f} {2*c[4]:+.6f} {-2*c[6]:+.6f} eV")
print("q=4 antiperiodic ring, lower levels:",
      " ".join(f"{e:.6f}" for e in ring_lower(4, -1)), "eV")

# ---------- Example B ----------
nn = np.array([v for v in product((-1, 0, 1), repeat=3) if sum(map(abs, v)) == 2])*a/2
nn_int = np.rint(nn @ np.linalg.inv(A_fcc)).astype(int)
assert len(nn) == 12 and np.allclose(nn_int @ A_fcc, nn)
def fcc_band(k): return -t*np.exp(1j*k @ nn.T).sum(axis=1).real
px, pw = np.polynomial.legendre.leggauss(24)
kc = np.array(list(product((px + 1)*2*pi/a, repeat=3)))   # cube of edge 4 pi/a = two zones
wc = np.array([p*s*r for p, s, r in product(pw/2, repeat=3)])
m1, m2 = np.sum(wc*fcc_band(kc)), np.sum(wc*fcc_band(kc)**2)
assert abs(m1) < 1e-10 and abs(m2 - 12*t*t) < 1e-10
pairs = Counter(tuple(int(v) for v in p + s) for p in nn_int for s in nn_int)
print(f"fcc: a = {a} A, t = {t} eV, neighbour distance = {np.linalg.norm(nn[0]):.4f} A")
print(f"fcc exact: <E> = {clean(m1):.4f} eV, <E^2> = {m2:.4f} eV^2")
for q in (1, 2, 3, 4):
    for name, ufun, mp in (("MP", u_mp, True), ("Gamma", u_gamma, False)):
        E = fcc_band(kgrid((q,)*3, A_fcc, ufun))
        pred2 = t*t*sum(cnt*rule(n, (q,)*3, mp) for n, cnt in pairs.items())
        pred1 = -t*sum(rule(n, (q,)*3, mp) for n in nn_int)
        assert abs((E**2).mean() - pred2) < 1e-10 and abs(E.mean() - pred1) < 1e-10
        if q <= 3:
            print(f"fcc {name} q={q}: <E> = {clean(E.mean()):.4f} eV, <E^2> = {(E**2).mean():.4f} eV^2")
        if q == 2:
            cnt = sorted(Counter(clean(e) for e in E).items())
            print(f"fcc {name} q=2 energies:", ", ".join(f"{e:+.1f} eV x{n}" for e, n in cnt))
alive = {n: v for n, v in pairs.items() if any(n) and all(i % 2 == 0 for i in n)}
assert set(alive) == {tuple(int(2*i) for i in n) for n in nn_int} and set(alive.values()) == {1}
k2 = kgrid((2, 2, 2), A_fcc)
star = np.exp(1j*(2*nn) @ k2.T).mean(axis=1).real
n_plus, n_minus = int(np.sum(star > 0.5)), int(np.sum(star < -0.5))
assert n_plus == 6 and n_minus == 6
print(f"fcc MP q=2 star 2d, |2d| = {np.linalg.norm(2*nn[0]):.4f} A: {n_plus} of +1, {n_minus} of -1")
R = np.array([a, 0, 0])
S_R = np.exp(1j*k2 @ R).mean()
assert abs(S_R) < 1e-12
n_R = [int(v) for v in np.rint(R @ np.linalg.inv(A_fcc))]
print(f"fcc R = (a,0,0): n = {n_R}, |S| at q=2 = {clean(abs(S_R)):.4f}")

# invariance of the grid (modulo reciprocal vectors) under a fourfold rotation about z
C4 = np.array([[0., -1, 0], [1, 0, 0], [0, 0, 1]])
def labels(k, A, q):
    w = k @ A.T/(2*pi)*2*q
    assert np.abs(w - np.rint(w)).max() < 1e-10
    return {tuple(int(i) % (2*q) for i in row) for row in np.rint(w)}
for name, A in (("sc", A_sc), ("fcc", A_fcc)):
    result = []
    for q in range(1, 7):
        k = kgrid((q,)*3, A)
        same = labels(k, A, q) == labels(k @ C4.T, A, q)
        assert same == (name == "sc" or q % 2 == 1)
        result.append(same)
    print(f"{name}: C4-invariant for q=1..6:", " ".join("yes" if s else "no" for s in result))
print("no test failed")
```

Running it gives:

```
q=2: u = -1/4 1/4
q=2: s(n), n=0..8 = +1 +0 -1 +0 +1 +0 -1 +0 +1
q=3: u = -1/3 0 1/3
q=3: s(n), n=0..8 = +1 +0 +0 +1 +0 +0 +1 +0 +0
q=4: u = -3/8 -1/8 1/8 3/8
q=4: s(n), n=0..8 = +1 +0 +0 +0 -1 +0 +0 +0 +1
chain: t1 = 1.0 eV, t2 = 0.5 eV, x = 0.5
chain: mu = 0.888889, elliptic E(mu) = 1.113741
chain: exact mean = -1.063544 eV
chain: c_1 = -0.241922 eV
chain: c_2 = +0.029213 eV
chain: c_3 = -0.007173 eV
chain: c_4 = +0.002217 eV
chain: c_5 = -0.000770 eV
chain: c_6 = +0.000287 eV
chain: c_21/c_20 = -0.4640
MP q=1: mean -1.500000, error -0.436456, lead -0.483844 eV
MP q=2: mean -1.118034, error -0.054490, lead -0.058426 eV
MP q=3: mean -1.077350, error -0.013806, lead -0.014345 eV
MP q=4: mean -1.067890, error -0.004345, lead -0.004433 eV
MP q=5: mean -1.065069, error -0.001524, lead -0.001540 eV
MP q=6: mean -1.064116, error -0.000571, lead -0.000574 eV
Gamma q=2: mean -1.000000, error +0.063544 eV
Gamma q=4: mean -1.059017, error +0.004527 eV
Gamma q=6: mean -1.062967, error +0.000577 eV
q=2 terms -2c2, +2c4, -2c6: -0.058426 +0.004433 -0.000574 eV
q=4 antiperiodic ring, lower levels: -1.398966 -1.398966 -0.736813 -0.736813 eV
fcc: a = 4.0 A, t = 1.0 eV, neighbour distance = 2.8284 A
fcc exact: <E> = 0.0000 eV, <E^2> = 12.0000 eV^2
fcc MP q=1: <E> = -12.0000 eV, <E^2> = 144.0000 eV^2
fcc Gamma q=1: <E> = -12.0000 eV, <E^2> = 144.0000 eV^2
fcc MP q=2: <E> = 0.0000 eV, <E^2> = 12.0000 eV^2
fcc MP q=2 energies: -6.0 eV x2, +2.0 eV x6
fcc Gamma q=2: <E> = 0.0000 eV, <E^2> = 24.0000 eV^2
fcc Gamma q=2 energies: -12.0 eV x1, +0.0 eV x4, +4.0 eV x3
fcc MP q=3: <E> = 0.0000 eV, <E^2> = 12.0000 eV^2
fcc Gamma q=3: <E> = 0.0000 eV, <E^2> = 12.0000 eV^2
fcc MP q=2 star 2d, |2d| = 5.6569 A: 6 of +1, 6 of -1
fcc R = (a,0,0): n = [-1, 1, 1], |S| at q=2 = 0.0000
sc: C4-invariant for q=1..6: yes yes yes yes yes yes
fcc: C4-invariant for q=1..6: yes no yes no yes no
no test failed
```
